# Ammonia dissociation fraction for a requested nitriding potential by bisection: test program

```python
"""
Result under test: pure ammonia at total pressure P, with a fraction a of the
feed dissociated by NH3 -> 1/2 N2 + 3/2 H2, has the nitriding potential
    K = p_NH3 / p_H2^(3/2) = (1-a) sqrt(1+a) / ((3a/2)^(3/2) sqrt(P)).
K falls strictly from infinity to zero on 0 < a < 1, so each requested K > 0
has one root a, which bisection finds with a guaranteed error.
Pressures are in bar and K is in bar^(-1/2), unless a name says otherwise.
"""
import math
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar

R = constants.R
BAR = constants.bar
ATM = constants.atm


def moles_from_atoms(a, sink=0.0):
    """NH3, N2, H2 per mole of feed; sink = fed nitrogen lost to steel."""
    atom_rows = np.array([[1.0, 2.0, 0.0],    # nitrogen atoms
                          [3.0, 0.0, 2.0],    # hydrogen atoms
                          [1.0, 0.0, 0.0]])   # surviving ammonia
    return np.linalg.solve(atom_rows, [1.0 - sink, 3.0, 1.0 - a])


def potential_from_atoms(a, pressure=1.0, sink=0.0):
    n = moles_from_atoms(a, sink)
    p = pressure * n / n.sum()
    return p[0] / p[2] ** 1.5


def potential(a, pressure=1.0):
    return ((1 - a) * math.sqrt(1 + a)
            / ((1.5 * a) ** 1.5 * math.sqrt(pressure)))


def log_slope(a):
    return -(3 + a) / (2 * a * (1 - a * a))


def bisect(target, tolerance, pressure=1.0):
    low, high, history = 0.0, 1.0, []
    while (high - low) / 2 > tolerance:
        middle = (low + high) / 2
        value = potential(middle, pressure)
        if value > target:
            low = middle
        else:
            high = middle
        history.append((middle, value, low, high))
    return (low + high) / 2, history


def cubic_root(target, pressure=1.0):
    c = 27 * target ** 2 * pressure / 8
    roots = np.roots([1 - c, -1.0, -1.0, 1.0])
    inside = [z.real for z in roots
              if abs(z.imag) < 1e-9 and 0 < z.real < 1]
    assert len(inside) == 1
    return inside[0]


# Closed composition, potential and slope against the atom balance.
for a in (0.001, 0.03, 0.2, 0.5, 0.8, 0.97, 0.999):
    n = moles_from_atoms(a)
    assert np.allclose(n, [1 - a, a / 2, 1.5 * a], atol=1e-13)
    assert abs(n.sum() - (1 + a)) < 1e-13
    for pressure in (0.5, 1.0, 3.0):
        assert math.isclose(potential_from_atoms(a, pressure),
                            potential(a, pressure), rel_tol=1e-11)
    h = 1e-5 * a * (1 - a)
    numeric = (math.log(potential_from_atoms(a + h))
               - math.log(potential_from_atoms(a - h))) / (2 * h)
    assert math.isclose(numeric, log_slope(a), rel_tol=1e-6)
    D = (n[1] + n[2]) / n.sum()
    assert math.isclose(D, 2 * a / (1 + a), rel_tol=1e-11)
    assert math.isclose(D / (2 - D), a, rel_tol=1e-11)
grid_values = [potential_from_atoms(a) for a in np.linspace(0.001, 0.999, 999)]
assert np.all(np.diff(grid_values) < 0)

# Bisection against companion-matrix roots over six decades of K.
for target in np.logspace(-3, 3, 25):
    for pressure in (0.5, 1.0, 3.0):
        found, _ = bisect(target, 1e-13, pressure)
        assert abs(found - cubic_root(target, pressure)) < 1e-10

# Worked example.
K_request = 2.0
tolerance = 1e-6
T = constants.zero_Celsius + 550.0
a_found, history = bisect(K_request, tolerance)
a_reference = cubic_root(K_request)
steps = len(history)
assert steps == math.ceil(math.log2(1 / (2 * tolerance)))
for count, (_, _, low, high) in enumerate(history, 1):
    assert low - 1e-12 <= a_reference <= high + 1e-12
    assert abs((low + high) / 2 - a_reference) <= 2.0 ** (-count - 1) + 1e-12
low, high = history[-1][2:]
assert potential_from_atoms(high) <= K_request <= potential_from_atoms(low)
n = moles_from_atoms(a_found)
p = n / n.sum()
D = p[1] + p[2]
K_mistaken = potential_from_atoms(a_found / (2 - a_found))

# Ammonia equilibrium from rough formation enthalpy and entropy near 800 K.
dH, dS = -53e3, -115.0
dG = dH - T * dS
K_eq = math.exp(-dG / (R * T))


def gibbs_over_RT(a):
    amount = moles_from_atoms(a)
    pressure = amount / amount.sum()
    return amount[0] * dG / (R * T) + np.dot(amount, np.log(pressure))


minimum = minimize_scalar(gibbs_over_RT, bounds=(0.5, 1 - 1e-9),
                          method="bounded", options={"xatol": 1e-11})
a_eq = 1 / math.sqrt(1 + 0.75 * math.sqrt(3) * K_eq)
assert minimum.success and abs(minimum.x - a_eq) < 1e-6
K_lowest = K_eq * math.sqrt(a_eq / 2 / (1 + a_eq))
assert math.isclose(potential_from_atoms(minimum.x), K_lowest, rel_tol=1e-3)
assert a_found < a_eq
assert gibbs_over_RT(a_found + 1e-4) < gibbs_over_RT(a_found)

# Nitrogen uptake: rough mean over a treatment of one square metre.
uptake_g, hours, flow_m3_h = 10.0, 10.0, 1.0
feed_mol = BAR * flow_m3_h * hours / (R * constants.zero_Celsius)
sink = uptake_g / 14.007 / feed_mol
K_plain = potential_from_atoms(a_found)
uptake_shift = math.log(potential_from_atoms(a_found, sink=sink) / K_plain)
uptake_linear = -sink / (4 * (1 + a_found))
assert abs(uptake_shift - uptake_linear) < sink ** 2

# Overpressure and uneven composition, with rough sizes.
overpressure = 0.03
pressure_change = potential_from_atoms(a_found, 1 + overpressure) / K_plain - 1
assert math.isclose(pressure_change, (1 + overpressure) ** -0.5 - 1,
                    rel_tol=1e-9)
spread = 0.05
K_rich = potential_from_atoms(a_found - spread)
K_lean = potential_from_atoms(a_found + spread)

# Fugacity bound: all virial coefficients have magnitude at most B_bound.
B_bound = 30e-6
fugacity_bound = 5.5 * B_bound * BAR / (R * T)
rng = np.random.default_rng(4)


def excess(amount, B):
    return amount @ B @ amount / amount.sum() * BAR / (R * T)


for _ in range(300):
    B = rng.choice([-B_bound, B_bound], size=(3, 3))
    B = np.triu(B) + np.triu(B, 1).T
    log_phi = []
    for i in range(3):
        step = np.zeros(3)
        step[i] = 1e-5
        log_phi.append((excess(n + step, B) - excess(n - step, B)) / 2e-5)
    assert abs(log_phi[0] - 1.5 * log_phi[2]) <= fugacity_bound + 1e-10

print(f"requested K = {K_request:.3f} bar^-1/2")
print(f"requested K, converted = {K_request * math.sqrt(ATM / BAR):.4f} atm^-1/2")
print("total pressure = 1 bar")
print(f"furnace temperature = {T:.2f} K")
print(f"tolerance in a = {tolerance:.1e}")
print("step, midpoint a, K (bar^-1/2), new bracket")
for count, (middle, value, lower, upper) in enumerate(history[:6], 1):
    print(f"{count} {middle:.6f} {value:.5f} [{lower:.6f}, {upper:.6f}]")
print(f"halvings needed = {steps}")
print(f"final bracket = [{low:.8f}, {high:.8f}]")
print(f"K at lower end = {potential(low):.7f} bar^-1/2")
print(f"K at upper end = {potential(high):.7f} bar^-1/2")
print(f"bisection a = {a_found:.7f}")
print(f"cubic-root a = {a_reference:.10f}")
print(f"actual error in a = {abs(a_found - a_reference):.2e}")
print(f"guaranteed error in a = {2.0 ** (-steps - 1):.2e}")
print(f"d ln K/da at root = {log_slope(a_found):.4f}")
print(f"moles NH3, N2, H2 per mole feed = {n[0]:.5f}, {n[1]:.5f}, {n[2]:.5f}")
print(f"total moles per mole feed = {n.sum():.5f}")
print(f"p NH3, N2, H2 = {p[0]:.5f}, {p[1]:.5f}, {p[2]:.5f} bar")
print(f"K rebuilt from atom balance = {K_plain:.6f} bar^-1/2")
print(f"exhaust product fraction D = {D:.5f}")
print(f"K if D is set to a by mistake = {K_mistaken:.4f} bar^-1/2")
for target in (0.2, 1.0, 5.0, 10.0):
    result, _ = bisect(target, tolerance)
    print(f"K = {target:.1f} bar^-1/2: a = {result:.5f}, "
          f"D = {2 * result / (1 + result):.5f}")
print(f"rough formation enthalpy = {dH / 1000:.0f} kJ/mol")
print(f"rough formation entropy = {dS:.0f} J/(mol K)")
print(f"formation equilibrium constant = {K_eq:.5f} bar^-1")
print(f"equilibrium a = {a_eq:.5f}")
print(f"lowest reachable K = {K_lowest:.5f} bar^-1/2")
print(f"rough N uptake = {uptake_g:.0f} g in {hours:.0f} h")
print(f"rough feed = {flow_m3_h:.1f} m3/h at 273.15 K, 1 bar")
print(f"fed nitrogen entering steel = {100 * sink:.3f} %")
print(f"uptake change in K at fixed a = {100 * math.expm1(uptake_shift):.4f} %")
print(f"rough overpressure = {1000 * overpressure:.0f} mbar")
print(f"overpressure change in K = {100 * pressure_change:.2f} %")
print(f"rough spread in a = +/- {spread:.2f}")
print(f"K at a minus spread = {K_rich:.3f} bar^-1/2")
print(f"K at a plus spread = {K_lean:.3f} bar^-1/2")
print(f"rough virial bound = {B_bound * 1e6:.0f} cm3/mol")
print(f"fugacity bound on change in ln K = {fugacity_bound:.5f}")
print("tests ok")
```

Printed output:

```
requested K = 2.000 bar^-1/2
requested K, converted = 2.0132 atm^-1/2
total pressure = 1 bar
furnace temperature = 823.15 K
tolerance in a = 1.0e-06
step, midpoint a, K (bar^-1/2), new bracket
1 0.500000 0.94281 [0.000000, 0.500000]
2 0.250000 3.65148 [0.250000, 0.500000]
3 0.375000 1.73719 [0.250000, 0.375000]
4 0.312500 2.45420 [0.312500, 0.375000]
5 0.343750 2.05460 [0.343750, 0.375000]
6 0.359375 1.88719 [0.343750, 0.359375]
halvings needed = 19
final bracket = [0.34865379, 0.34865570]
K at lower end = 2.0000168 bar^-1/2
K at upper end = 1.9999960 bar^-1/2
bisection a = 0.3486547
cubic-root a = 0.3486553312
actual error in a = 5.84e-07
guaranteed error in a = 9.54e-07
d ln K/da at root = -5.4668
moles NH3, N2, H2 per mole feed = 0.65135, 0.17433, 0.52298
total moles per mole feed = 1.34865
p NH3, N2, H2 = 0.48296, 0.12926, 0.38778 bar
K rebuilt from atom balance = 2.000006 bar^-1/2
exhaust product fraction D = 0.51704
K if D is set to a by mistake = 4.8711 bar^-1/2
K = 0.2 bar^-1/2: a = 0.80308, D = 0.89078
K = 1.0 bar^-1/2: a = 0.48741, D = 0.65538
K = 5.0 bar^-1/2: a = 0.20787, D = 0.34420
K = 10.0 bar^-1/2: a = 0.13595, D = 0.23936
rough formation enthalpy = -53 kJ/mol
rough formation entropy = -115 J/(mol K)
formation equilibrium constant = 0.00227 bar^-1
equilibrium a = 0.99853
lowest reachable K = 0.00114 bar^-1/2
rough N uptake = 10 g in 10 h
rough feed = 1.0 m3/h at 273.15 K, 1 bar
fed nitrogen entering steel = 0.162 %
uptake change in K at fixed a = -0.0301 %
rough overpressure = 30 mbar
overpressure change in K = -1.47 %
rough spread in a = +/- 0.05
K at a minus spread = 2.666 bar^-1/2
K at a plus spread = 1.538 bar^-1/2
rough virial bound = 30 cm3/mol
fugacity bound on change in ln K = 0.00241
tests ok
```
